\section*{Circulating Current of One Electron on a Three-Trap Ring}

\section{Problem}

One electron sits on a ring of three traps in an insulating film. From trap $i$ it hops to trap $j$ at a rate $k_{ij}$, which is positive and constant in time. Let $p_i$ be the steady probability of finding the electron on trap $i$, with $p_1+p_2+p_3=1$. Clockwise means $1\to2\to3\to1$, and $J$ is the net number of clockwise crossings of a bond per second. The electron is negative, so the conventional electric current runs the other way round.

\begin{enumerate}
\item Find $J$ for arbitrary rates, and the condition on the rates under which it vanishes.
\item Find $J$ for the hafnia ring described below, in the dark and under infrared light.
\end{enumerate}

\subsection*{The ring}

The film is 12 nm thick, at 300 K, where $kT=0.02585$ eV. A static field $F=1$ MV/cm pushes the electron towards the anode, along $+x$. The coordinate $y$ lies in the film plane. The traps are at $(x,y)=(0.2,0)$, $(0,1.0)$ and $(0.9,0.5)$ nm, and their energies without the field are $-0.08$, 0 and 0 eV. The field adds $-eFx$, that is, $-0.1$ eV per nm, which gives
\begin{equation}
E_1=-0.100,\qquad E_2=0,\qquad E_3=-0.090\ \text{eV}.
\end{equation}

\subsection*{Thermal hops}

The lattice relaxes around an occupied trap. Let $q$ be the lattice coordinate, scaled so that the relaxed lattice has $q=0$ with the electron on $i$ and $q=1$ with the electron on $j$. With $D=E_j-E_i$ and reorganization energy $L$, the two energies are $Lq^2$ and $L(q-1)^2+D$. They are equal when
\begin{equation}
0=-2Lq+L+D,\qquad\text{so}\qquad q=\frac{L+D}{2L},
\end{equation}
at the height $Lq^2=(L+D)^2/(4L)$. For a classical lattice the hop waits for this height, so the rate is
\begin{equation}
k_{ij}=K_{ij}\,e^{-(L+D)^2/(4LkT)},\qquad K_{ij}=\nu e^{-2r_{ij}/a}.
\label{eq:thermal}
\end{equation}
The factor $K_{ij}$ is the squared tunnelling amplitude over the distance $r_{ij}$ times an attempt rate. I take $\nu=10^{13}$ s$^{-1}$, $L=1.0$ eV, a trap depth $E_t=1.5$ eV and an effective mass $m$ of 0.2 electron masses. The decay length is then $a=\hbar/\sqrt{2mE_t}=0.356$ nm.

\subsection*{Hops driven by light}

Light of angular frequency $\omega$ and photon energy $h\nu_{\rm ph}=\hbar\omega$ is polarized along $y$, with amplitude $E_0=0.01$ MV/cm in the film. It shakes the level difference of two traps by $eE_0\Delta y\cos\omega t$, up to a sign that does not affect the rate. Integrating over time and dividing by $\hbar$ gives the phase $z\sin\omega t$ with $z=eE_0\Delta y/(h\nu_{\rm ph})$. For small $z$,
\begin{equation}
e^{-iz\sin\omega t}\simeq 1-iz\sin\omega t
=1+\frac z2e^{-i\omega t}-\frac z2e^{i\omega t}.
\end{equation}
The term $e^{-i\omega t}$ describes absorption of one photon. It multiplies the hopping amplitude by $z/2$ and replaces $D$ by $D-h\nu_{\rm ph}$. The added rate is therefore
\begin{equation}
w_{ij}=K_{ij}\left(\frac z2\right)^2
e^{-(L+D-h\nu_{\rm ph})^2/(4LkT)}.
\end{equation}
I choose $h\nu_{\rm ph}=L$. The exponent becomes $-D^2/(4LkT)$, which is the same for both directions, so $w_{ij}=w_{ji}$. Photon emission replaces $D$ by $D+L$ and costs a factor of order $e^{-L/kT}$; it is neglected.

For bond 1--2, $r=1.02$ nm gives $K=3.27\times10^{10}$ s$^{-1}$, and $D=0.1$ eV gives the thermal exponent $-1.21/0.1034=-11.7$. Hence $k_{12}=2.71\times10^5$ s$^{-1}$ in the dark. With $\Delta y=1$ nm, $z/2=5\times10^{-4}$, and
\begin{equation}
w_{12}=3.27\times10^{10}\times2.5\times10^{-7}\times0.908
=7.42\times10^3\ \text{s}^{-1}.
\end{equation}
All bonds follow in the same way. In units of $10^6$ s$^{-1}$:

\begin{center}
\begin{tabular}{cccc}
bond $i\to j$ & dark $k_{ij}$ & dark $k_{ji}$ & $w_{ij}=w_{ji}$\\
$1\to2$ & 0.270788 & 12.9585 & 0.007419\\
$2\to3$ & 10.2980 & 0.316825 & 0.0017885\\
$3\to1$ & 6.12484 & 4.16009 & 0.004998
\end{tabular}
\end{center}

The extra digits are kept because $J$ will come from a small difference.

\section{First estimate by scaling}

Multiplying all rates by a common factor only changes the unit of time, so $J$ must scale as a rate. To find which rate sets it under light, follow the strongest optical drive, on bond 1--2. Traps 1 and 3 differ by 0.01 eV, less than $kT$, and trap 2 lies far above both. The electron is thus on trap 1 about half of the time. Light lifts it to trap 2 at the rate $w_{12}$. From there the rates back to 1 and on to 3 are similar, so about half of these lifts continue clockwise. This gives
\begin{equation}
J\sim\tfrac12\times\tfrac12\,w_{12}
=\frac{7.42\times10^3}{4}\approx1.9\times10^3\ \text{s}^{-1}.
\label{eq:estimate}
\end{equation}
Since $w_{12}\propto E_0^2$, the estimate is proportional to the light intensity. It leaves out the light on the other two bonds, and it does not give the general condition for $J=0$.

\section{Exact solution}

\subsection*{The current for arbitrary rates}

In the steady state the probability on each trap is constant, so what enters trap 2 from trap 1 must leave towards trap 3, and likewise at the other traps. The net flow is the same on every bond:
\begin{align}
J&=k_{12}p_1-k_{21}p_2,\label{eq:b1}\\
J&=k_{23}p_2-k_{32}p_3,\label{eq:b2}\\
J&=k_{31}p_3-k_{13}p_1.\label{eq:b3}
\end{align}
To eliminate $p_2$ and $p_3$, multiply these lines by $k_{23}k_{31}$, $k_{21}k_{31}$ and $k_{21}k_{32}$ respectively, and add:
\begin{align}
J\,W_1={}&k_{12}k_{23}k_{31}p_1-k_{21}k_{23}k_{31}p_2\nonumber\\
&+k_{21}k_{23}k_{31}p_2-k_{21}k_{31}k_{32}p_3\nonumber\\
&+k_{21}k_{31}k_{32}p_3-k_{21}k_{32}k_{13}p_1,
\end{align}
where
\begin{equation}
W_1=k_{23}k_{31}+k_{21}k_{31}+k_{21}k_{32}.
\end{equation}
The terms in $p_2$ cancel, and so do those in $p_3$. Define the clockwise and anticlockwise products
\begin{equation}
P_+=k_{12}k_{23}k_{31},\qquad P_-=k_{21}k_{32}k_{13}.
\end{equation}
Then $JW_1=(P_+-P_-)p_1$. Relabelling $1\to2\to3\to1$ leaves $J$, $P_+$ and $P_-$ unchanged, so
\begin{equation}
JW_i=(P_+-P_-)p_i,\qquad i=1,2,3,
\label{eq:each}
\end{equation}
with
\begin{align}
W_2&=k_{31}k_{12}+k_{32}k_{12}+k_{32}k_{13},\\
W_3&=k_{12}k_{23}+k_{13}k_{23}+k_{13}k_{21}.
\end{align}
Adding the three equations and using $p_1+p_2+p_3=1$ gives
\begin{equation}
J=\frac{P_+-P_-}{W_1+W_2+W_3}.
\label{eq:J}
\end{equation}

All rates are positive, so the denominator is positive. If $P_+=P_-$, then $J=0$; if $J=0$, then $P_+=P_-$. The steady circulating current therefore vanishes exactly when the two products are equal, and otherwise it runs in the direction of the larger product.

\subsection*{Existence and uniqueness}

The argument assumed that a steady state exists. Try $p_i=W_i/S$ with $S=W_1+W_2+W_3$. On the first bond,
\begin{align}
k_{12}W_1-k_{21}W_2={}&k_{12}k_{23}k_{31}+k_{12}k_{21}k_{31}+k_{12}k_{21}k_{32}\nonumber\\
&-k_{21}k_{31}k_{12}-k_{21}k_{32}k_{12}-k_{21}k_{32}k_{13}\nonumber\\
={}&P_+-P_-.
\end{align}
By relabelling, the other bonds give the same value, so the flows are equal and the state is steady. It is also unique. If $J\neq0$, equations \eqref{eq:each} and \eqref{eq:J} force $p_i=W_i/S$. If $J=0$, equations \eqref{eq:b1} and \eqref{eq:b2} fix $p_2/p_1=k_{12}/k_{21}$ and $p_3/p_2=k_{23}/k_{32}$, and normalization fixes the rest.

\subsection*{The dark ring}

The return hop has the same $K_{ij}$ and the opposite $D$. Since $(L+D)^2-(L-D)^2=4LD$, equation \eqref{eq:thermal} gives
\begin{equation}
\frac{k_{ij}}{k_{ji}}=e^{-(E_j-E_i)/kT}.
\label{eq:db}
\end{equation}
Multiplying the three ratios around the ring,
\begin{equation}
\frac{P_+}{P_-}=e^{-[(E_2-E_1)+(E_3-E_2)+(E_1-E_3)]/kT}=1.
\end{equation}
The dark current is zero. A static field changes the energies $E_i$, but their differences still add to zero around the ring. It shifts the occupations and drives no circulation, as long as the hops obey \eqref{eq:db} with one temperature.

The electron still moves. With $J=0$, each bond balances separately and $p_i\propto e^{-E_i/kT}$, which gives $p_1=0.588$, $p_2=0.012$ and $p_3=0.400$. The flow from 1 to 2 is $k_{12}p_1=1.59\times10^5$ s$^{-1}$, and an equal flow returns.

\subsection*{The lit ring}

Adding $w_{ij}$ to both directions of each bond changes the smaller rate by the larger fraction. The products become
\begin{equation}
P_+=1.75649\times10^{19},\qquad P_-=1.72065\times10^{19}\ \text{s}^{-3}.
\end{equation}
The weights are $W_1=1.46746\times10^{14}$, $W_2=0.03121\times10^{14}$ and $W_3=0.99769\times10^{14}$ s$^{-2}$, with sum $2.49637\times10^{14}$ s$^{-2}$. Hence
\begin{equation}
J=\frac{3.584\times10^{17}}{2.496\times10^{14}}
\approx1.44\times10^3\ \text{s}^{-1}.
\end{equation}
The electron makes about 1440 net clockwise loops per second, a current of size $eJ=230$ aA. A 2\% difference between the products is enough.

\section{Comparison of the estimate and the solution}

The estimate \eqref{eq:estimate} is about 30\% above the exact current. An expansion for weak light shows why. Let $p_i^0$ be the dark occupations, write $p_i=p_i^0(1+u_i)$, and let $k_{ij}$ now denote dark rates. Each bond has one dark exchange flow, $G_{ij}=k_{ij}p_i^0=k_{ji}p_j^0$. To first order in the light, dropping products of $w$ and $u$, the flow on a bond is
\begin{equation}
J=G_{ij}(u_i-u_j)+w_{ij}(p_i^0-p_j^0).
\end{equation}
Divide by $G_{ij}$ and add around the ring. The $u_i$ cancel, leaving
\begin{equation}
J\simeq\frac{\displaystyle\sum_{\rm bonds}w_{ij}(p_i^0-p_j^0)/G_{ij}}
{\displaystyle\sum_{\rm bonds}1/G_{ij}}.
\label{eq:weak}
\end{equation}
Here $G_{12}=1.59\times10^5$, $G_{23}=1.27\times10^5$ and $G_{31}=2.45\times10^6$ s$^{-1}$. Bonds 1--2, 2--3 and 3--1 contribute $+1839$, $-375$ and $-26$ s$^{-1}$, in total about 1437 s$^{-1}$. The scaling estimate thus comes close to the contribution of bond 1--2, partly by luck: its two factors of $\frac12$ stand for $p_1^0-p_2^0=0.58$ and for the share of $1/G_{12}$ in $\sum1/G_{ij}$, which is 0.43, and the two errors nearly cancel. Its excess over the exact current is the missing opposition of the other bonds, mainly light lifting the electron from trap 3 to trap 2.

Equation \eqref{eq:weak} also confirms $J\propto E_0^2$ for weak light. This growth cannot continue. Suppose that, within the same rate model, every $w_{ij}$ far exceeds the thermal rates. The symmetric optical hops then drive all $p_i$ towards $1/3$. Each bond obeys $J=k_{ij}p_i-k_{ji}p_j+w_{ij}(p_i-p_j)$. Dividing by $w_{ij}$ and adding removes the last term, so
\begin{equation}
J\to\frac{\displaystyle\sum_{\rm bonds}(k_{ij}-k_{ji})/w_{ij}}
{\displaystyle3\sum_{\rm bonds}1/w_{ij}}
\approx1.6\times10^6\ \text{s}^{-1}.
\end{equation}
Only ratios of the $w_{ij}$ enter, so the current saturates. Reaching this limit would take more than a thousand times the present intensity. By the heating estimate below, steady light that strong would be possible only if very little of it were absorbed.

\section{The model and a real gate stack}

The depth, mass, reorganization energy and attempt rate are rough values for electron traps in hafnia; the layout is chosen. The current depends on $L$: with the photon energy kept equal to $L$, the same model gives about 620 s$^{-1}$ at $L=1.5$ eV and 77 s$^{-1}$ at 2.0 eV. In the last case the thermal hops are so slow that the light is no longer weak, and the classical lattice is a poor guide: with the quantum lattice motion described below included in all hops, $J$ is about 250 s$^{-1}$. Photons of 1.5 eV or more might also free the electron from its trap, which the model leaves out. The film is thicker than the few nanometres usual in logic transistors. The field is about one fifth of a rough breakdown field of 5 MV/cm. The light is far from normal device operation: for a refractive index of 2, its intensity $\frac12\epsilon_0cnE_0^2$ is $2.7\times10^5$ W/cm$^2$, that of a tightly focused laser, and the gate electrode would have to transmit it. The loop current carries no charge from one electrode to the other, so it is not gate leakage.

Real lattices are not classical. For one phonon energy of 0.07 eV, I summed numerically the thermally weighted squared overlaps of each oscillator state with its displaced copy, at $D=0$. Divided by the phonon energy and compared with the classical density $e^{-L/(4kT)}/\sqrt{4\pi LkT}$, the sum makes thermal hops 4.1 times faster. Applying this factor to the thermal rates alone leaves $J$ at 1437 s$^{-1}$. Equation \eqref{eq:weak} explains the small change: a common factor in all $G_{ij}$ cancels. The optical hops change too, because quantum motion broadens their line and lowers its peak by about 20\%. Including this, with the overlap sum interpolated between whole numbers of phonons, lowers $J$ by about 13\%. For the classical lattice at 400 K, with $K_{ij}$ and the light held fixed, $J$ falls to about 1330 s$^{-1}$.

Heating by the light that enters the film can be estimated by letting all of it be absorbed at the top of the film, in a spot of radius $R=1\ \mu$m. The heat then crosses the film and spreads into the silicon below. Heat spreading into silicon of conductivity $\kappa=150$ W/(m K) raises the centre by $\int_0^R I\,2\pi r\,dr/(2\pi\kappa r)=IR/\kappa$, about 18 K. Crossing the film, with conductivity 1 W/(m K), adds 32 K. The top of the film thus warms by about 50 K. This is not an upper bound: a thermal resistance of $10^{-8}$ m$^2$K/W at the interfaces would add 27 K, and a film conductivity of 0.5 W/(m K) another 32 K, which together would take the top of the film past 400 K and the ring, near the middle of the film, to about 375 K. Light absorbed in a gate electrode before it reaches the film is not included either.

A real ring is also not closed. The nearest trap is $d=5.6$ nm from the anode, and the field lowers the tunnel barrier along the way. The tunnelling exponent is
\begin{equation}
\frac2a\int_0^d\sqrt{1-\frac{eFx}{E_t}}\,dx
=\frac{4E_t}{3aeF}\left[1-\left(1-\frac{eFd}{E_t}\right)^{3/2}\right]=28.3,
\end{equation}
so the escape rate is roughly $\nu e^{-28.3}\approx5$ s$^{-1}$. This estimate holds the trap level fixed. Lattice motion would lower the rate if $E_t$ is the energy needed to free the electron when the lattice relaxes around the empty trap. If $E_t$ is instead the depth with the lattice still relaxed around the electron, lattice motion would raise the rate, by an amount that depends strongly on the relaxation energy of the single trap. Averaging the tunnelling rate over the lattice motion gives somewhat below $10^2$ s$^{-1}$ for a relaxation energy of $L/2$, the share of one of two equal traps, but $10^4$ to $10^5$ s$^{-1}$ if it were as large as $L$. In that last case the electron would usually leave before completing one net loop. The ring settles in about 0.1 $\mu$s, the longest relaxation time of its rate equations, and so reaches its steady state long before this loss. Escape assisted by the light is not included. Light polarized exactly along $y$ does not shake the level difference along a straight path to the anode. A field component along $x$ would, and since a photon supplies 1 eV towards crossing the barrier, that loss could be the faster one. In a thinner film $d$ is smaller and the loss rises steeply. For a ring in the middle of a 6 nm film the same estimate gives about $10^7$ s$^{-1}$, as fast as the ring settles, so the closed-ring model does not apply to films that thin. A second electron is not excluded by repulsion: at relative permittivity 20, two electrons on traps 1 and 2 repel by 0.07 eV, less than $3kT$. If one enters, the one-electron formula \eqref{eq:J} no longer applies.

Numbers in the example were calculated in double precision.
